**Kick-out diffusion turned into the heat equation**

The program tests that $u_t=(Au^{-2}u_x)_x$ becomes $v_t=Av_{yy}$, where $u$ is the substitutional concentration, $v=1/u$, and $y$ is cumulative content corrected for flux through the reference plane. Symbolic algebra asserts the transformation for diffusivities $Au^{-n}$ with $n=0,1,2,3$. Direct finite-volume solutions in depth are asserted to agree with the cosine series for an insulated slab and with the error-function solution for a half-space. A further assertion shows that content counted from an open surface needs an advection term: the heat equation fails by 84 % of the largest $|v_t|$ without it and by 0.02 % with it. A model with interstitial gold, self-interstitials and vacancies is asserted to approach the inverse-square result in the appropriate limit. For rough parameters of gold in predoped silicon at 1373 K, the output gives an uptake of $4.92\times10^{13}$ cm⁻² per face after 120 s. Restoring self-interstitial storage, finite gold supply and vacancies together raises the uptake of substitutional gold by 6.8 % and the depth of the $2\times10^{16}$ cm⁻³ level by 15.6 %.

## Numerical check

```python
"""
Result under test: u_t = (A u^-2 u_x)_x becomes v_t = A v_yy, where v = 1/u
and dy = u dx + A u^-2 u_x dt. Here u is substitutional concentration, x depth,
t time, and y cumulative content corrected for flux through the reference plane.
For kick-out diffusion A = D_I C_I_eq C_s_eq (I: self-interstitial, s:
substitutional dopant). A half-space with surface value u_s and background u_b
takes up M = 2 mu sqrt(A t) atoms per area.

Working units of the example: micrometre, second, 1e16 atoms per cm^3.
An areal density of one working unit is therefore 1e12 atoms per cm^2.
Material parameters are rough typical values for gold in silicon near 1373 K.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcinv


def node_volumes(x):
    """Control volumes bounded by midpoints between neighbouring nodes."""
    h = np.diff(x)
    vol = np.zeros(len(x))
    vol[:-1] += h / 2
    vol[1:] += h / 2
    return vol


def stretched_mesh(length, cells):
    s = np.linspace(0.0, 1.0, cells + 1)
    return length * np.sinh(4 * s) / np.sinh(4)


def divergence(face_gradient_flux, vol):
    out = np.zeros(len(vol))
    out[:-1] += face_gradient_flux
    out[1:] -= face_gradient_flux
    return out / vol


def integrate(rate, start, times, band, rtol, atol):
    """Integrate from zero and return the state at each requested time."""
    state, now, saved = start.copy(), 0.0, []
    for target in times:
        sol = solve_ivp(rate, (now, target), state, method="LSODA",
                        lband=band, uband=band, rtol=rtol, atol=atol)
        assert sol.success, sol.message
        state, now = sol.y[:, -1].copy(), target
        saved.append(state)
    return saved


def solve_inverse_square(x, start, coefficient, times, fixed_surface):
    """Direct solution in physical depth, using the midpoint diffusivity."""
    vol, h = node_volumes(x), np.diff(x)

    def rate(t, u):
        diffusivity = coefficient / (0.5 * (u[1:] + u[:-1]))**2
        out = divergence(diffusivity * np.diff(u) / h, vol)
        if fixed_surface:
            out[0] = 0.0
        return out

    return integrate(rate, start, times, 1, 1e-8, 1e-10)


def depth_at(x, u, level):
    """Depth of a concentration level, interpolating linearly in 1/u."""
    k = int(np.argmax(u < level))
    w = (1/level - 1/u[k-1]) / (1/u[k] - 1/u[k-1])
    return x[k-1] + w * (x[k] - x[k-1])


# Symbolic test of the change of variables for D = A u^-n.
ys, ts, As = sp.symbols("y t A", positive=True)
vs = sp.Function("v", positive=True)(ys, ts)
for power in range(4):
    x_velocity = As * vs**(power - 2) * vs.diff(ys)
    us = 1 / vs
    u_x = us.diff(ys) / vs
    u_t = us.diff(ts) - x_velocity * us.diff(ys) / vs
    residual = u_t - (As * us**(-power) * u_x).diff(ys) / vs
    residual = residual.subs(vs.diff(ts), x_velocity.diff(ys))
    assert sp.simplify(residual) == 0

# Insulated slab: direct nonlinear solution against the linear cosine series.
xs = np.linspace(0.0, 1.0, 401)
u_start = 1 + 0.7*np.cos(np.pi*xs) + 0.2*np.cos(2*np.pi*xs)
slab_time = 0.03
u_slab = solve_inverse_square(xs, u_start, 1.0, [slab_time], False)[0]
y_slab = cumulative_trapezoid(u_slab, xs, initial=0)
xq = np.linspace(0.0, 1.0, 4001)
y_start = (xq + 0.7*np.sin(np.pi*xq)/np.pi
           + 0.2*np.sin(2*np.pi*xq)/(2*np.pi))
v_series = np.ones_like(xs)
for n in range(1, 41):
    amplitude = 2 * np.sum(node_volumes(xq) * np.cos(n*np.pi*y_start))
    v_series += (amplitude * np.cos(n*np.pi*y_slab)
                 * np.exp(-(n*np.pi)**2 * slab_time))
slab_error = np.max(np.abs(1/u_slab - v_series))
slab_change = np.max(np.abs(1/u_slab - 1/u_start))
assert slab_error < 1e-3 and slab_change > 0.1

# Example inputs in working units.
temperature = 1373.0
anneal = 120.0
half_wafer = 350.0
u_s, u_b = 5.0, 0.5
C_I_eq, D_I = 1e-3, 1e3
C_i_eq, D_i = 0.2, 1e3
C_V_eq, D_V = 1e-3, 500.0
A = D_I * C_I_eq * u_s
v_s, v_b = 1/u_s, 1/u_b
content_scale = 2 * np.sqrt(A * anneal)


def uptake_root(ratio):
    return brentq(lambda m: np.sqrt(np.pi)*m*np.exp(m*m)*(1 + erf(m))
                  - (ratio - 1), 0.0, 8.0)


mu = uptake_root(u_s / u_b)
uptake = mu * content_scale


def exact_depth(z):
    ierfc = np.exp(-z*z)/np.sqrt(np.pi) - z*erfc(z)
    return content_scale * (v_b*z + (v_b - v_s)*ierfc/erfc(-mu))


def exact_depth_at(level):
    fraction = (v_b - 1/level) / (v_b - v_s)
    return exact_depth(erfcinv(fraction * erfc(-mu)))


# Half-space: direct solution in depth against the linearized solution.
x = stretched_mesh(half_wafer, 400)
start = np.full(len(x), u_b)
start[0] = u_s
dt = 0.02 * anneal
before, direct, after = solve_inverse_square(
    x, start, A, [anneal - dt, anneal, anneal + dt], True)
direct_uptake = np.sum(node_volumes(x) * (direct - u_b))
assert abs(direct_uptake/uptake - 1) < 0.01
levels = [4.0, 3.0, 2.0, 1.0, 0.6]
exact_depths = [exact_depth_at(c) for c in levels]
direct_depths = [depth_at(x, direct, c) for c in levels]
assert np.allclose(exact_depths, direct_depths, rtol=0.01, atol=0.03)

# Content measured from the open surface needs an advection term.
curves = [CubicSpline(cumulative_trapezoid(u, x, initial=0), 1/u)
          for u in (before, direct, after)]
Y = np.linspace(15.0, 100.0, 60)
v_rate = (curves[2](Y) - curves[0](Y)) / (2*dt)
heat_term = A * curves[1](Y, 2)
advection = mu * np.sqrt(A/anneal) * curves[1](Y, 1)
rate_size = np.max(np.abs(v_rate))
error_without = np.max(np.abs(v_rate - heat_term)) / rate_size
error_with = np.max(np.abs(v_rate - heat_term + advection)) / rate_size
assert error_with < 0.03 and error_without > 0.3


def solve_reactions(cells, supply, Ci, CI, vacancy_transport, CV):
    """
    Kick-out and dissociative reactions in local equilibrium.
    a = C_i/C_i_eq and q = C_I/C_I_eq; hence C_s/u_s = a/q, C_V/C_V_eq = 1/q.
    Gold (C_s + C_i) and the defect balance (C_I - C_V - C_s) are conserved.
    supply = D_i C_i_eq; vacancy_transport = D_V C_V_eq.
    """
    grid = stretched_mesh(half_wafer, cells)
    vol, h = node_volumes(grid), np.diff(grid)
    self_transport = D_I * C_I_eq

    def rate(t, state):
        a, q = state[0::2], state[1::2]
        gold = divergence(supply*np.diff(a)/h, vol)
        defects = divergence((self_transport*np.diff(q)
                              - vacancy_transport*np.diff(1/q))/h, vol)
        s_a, s_q = u_s/q, -u_s*a/q**2
        storage = CI + CV/q**2
        det = s_a*storage + Ci*(storage - s_q)
        out = np.empty_like(state)
        out[0::2] = (gold*storage - s_q*(gold + defects)) / det
        out[1::2] = (s_a*(gold + defects) + Ci*defects) / det
        out[:2] = 0.0
        return out

    initial = np.empty(2*len(grid))
    initial[0::2], initial[1::2] = u_b/u_s, 1.0
    initial[0] = 1.0
    final = integrate(rate, initial, [anneal], 3, 1e-6, 1e-8)[0]
    a, q = final[0::2], final[1::2]
    s = u_s*a/q
    return np.sum(vol*(s - u_b)), depth_at(grid, s, 2.0), grid, a


ideal_parameters = (1e4, 1e-2, 1e-5, 0.0, 0.0)
coarse = solve_reactions(100, *ideal_parameters)
ideal = solve_reactions(200, *ideal_parameters)
assert abs(ideal[0]/uptake - 1) < 0.01
assert abs(ideal[1]/exact_depth_at(2.0) - 1) < 0.01
supply = D_i * C_i_eq
vacancy = D_V * C_V_eq
cases = {
    "I storage": (1e4, 1e-2, C_I_eq, 0.0, 0.0),
    "finite gold supply": (supply, C_i_eq, 1e-5, 0.0, 0.0),
    "vacancies": (1e4, 1e-2, 1e-5, vacancy, C_V_eq),
    "all three": (supply, C_i_eq, C_I_eq, vacancy, C_V_eq),
}
results = {name: solve_reactions(200, *p) for name, p in cases.items()}
full_coarse = solve_reactions(100, *cases["all three"])

# Further estimates for the same example.
z_mid = brentq(lambda z: exact_depth(z) - half_wafer, -mu, 20.0)
v_mid = v_b - (v_b - v_s)*erfc(z_mid)/erfc(-mu)
midplane_excess = v_b/v_mid - 1
floor = brentq(lambda s: s*(C_I_eq + s) - C_I_eq*u_s, 0.0, u_s)
assert abs(floor/np.sqrt(C_I_eq*u_s) - 1) < 0.02
kT = const.k * temperature
gap_eV = 0.7
band_density = 2*(2*np.pi*const.m_e*kT/const.h**2)**1.5 * 1e-6
n_i = band_density*np.exp(-gap_eV*const.e/(2*kT))
# Sink loss D_I*rho*(C_I-C_I_eq)*time equal to ten percent of background gold.
sink_density = 0.1*u_b/(D_I*C_I_eq*(u_s/u_b - 1)*anneal) * 1e8
constant_D_uptake = 2*(u_s-u_b)*np.sqrt(A/u_s**2*anneal/np.pi)

print(f"slab: max error of 1/u = {slab_error:.2e} (dimensionless)")
print(f"slab: max change of 1/u = {slab_change:.3f} (dimensionless)")
print(f"temperature = {temperature:.0f} K; anneal = {anneal:.0f} s")
print(f"half wafer thickness = {half_wafer:.0f} um")
print(f"surface gold u_s = {u_s*1e16:.2e} cm^-3")
print(f"background gold u_b = {u_b*1e16:.2e} cm^-3")
print(f"rough C_I_eq = {C_I_eq*1e16:.1e} cm^-3; D_I = {D_I*1e-8:.1e} cm2/s")
print(f"rough C_i_eq = {C_i_eq*1e16:.1e} cm^-3; D_i = {D_i*1e-8:.1e} cm2/s")
print(f"rough C_V_eq = {C_V_eq*1e16:.1e} cm^-3; D_V = {D_V*1e-8:.1e} cm2/s")
print(f"A = {A*1e24:.3e} cm^-4 s^-1")
print(f"diffusivity at surface = {A/u_s**2*1e-8:.2e} cm2/s")
print(f"diffusivity at background = {A/u_b**2*1e-8:.2e} cm2/s")
print(f"content scale 2 sqrt(A t) = {content_scale*1e12:.4e} cm^-2")
print(f"mu = {mu:.5f} (dimensionless)")
print(f"uptake per face, exact = {uptake*1e12:.4e} cm^-2")
print(f"uptake per face, direct = {direct_uptake*1e12:.4e} cm^-2")
print(f"uptake, D fixed at surface value = {constant_D_uptake*1e12:.3e} cm^-2")
for c, d_exact, d_direct in zip(levels, exact_depths, direct_depths):
    print(f"u={c*1e16:.1e} cm^-3: exact {d_exact:.3f}, direct {d_direct:.3f} um")
print(f"heat-equation error without advection = {100*error_without:.1f} %")
print(f"heat-equation error with advection = {100*error_with:.2f} %")
for ratio in (1e2, 1e4, 1e8):
    print(f"mu at u_s/u_b={ratio:.0e}: {uptake_root(ratio):.4f}")
print(f"reaction model, ideal-limit uptake = {ideal[0]*1e12:.4e} cm^-2")
print(f"ideal mesh shift of uptake, 100 to 200 = "
      f"{100*(ideal[0]/coarse[0]-1):.3f} %")
print(f"ideal-limit depth at 2e16 cm^-3 = {ideal[1]:.3f} um")
for name, result in results.items():
    print(f"{name}: uptake {100*(result[0]/ideal[0]-1):+.2f} %, "
          f"depth at 2e16 {100*(result[1]/ideal[1]-1):+.2f} %")
full = results["all three"]
print(f"all-three uptake = {full[0]*1e12:.4e} cm^-2")
print(f"all-three mesh shift of uptake = {100*(full[0]/full_coarse[0]-1):.3f} %")
print(f"all-three mesh shift of depth = {100*(full[1]/full_coarse[1]-1):.3f} %")
supply_case = results["finite gold supply"]
a_50 = np.interp(50.0, supply_case[2], supply_case[3])
print(f"finite supply: C_i/C_i_eq at 50 um = {a_50:.4f}")
print(f"I storage factor minus 1 at background = {C_I_eq*u_s/u_b**2:.4f}")
print(f"half-space excess at midplane = {100*midplane_excess:.2e} %")
print(f"floor in initially gold-free crystal = {floor*1e16:.3e} cm^-3")
print(f"rough band gap for n_i = {gap_eV:.2f} eV")
print(f"rough intrinsic carrier density = {n_i:.2e} cm^-3")
print(f"dislocation density for 10 % background rise = {sink_density:.2e} cm^-2")
print("success")
```

Printed output:

```
slab: max error of 1/u = 2.34e-06 (dimensionless)
slab: max change of 1/u = 0.482 (dimensionless)
temperature = 1373 K; anneal = 120 s
half wafer thickness = 350 um
surface gold u_s = 5.00e+16 cm^-3
background gold u_b = 5.00e+15 cm^-3
rough C_I_eq = 1.0e+13 cm^-3; D_I = 1.0e-05 cm2/s
rough C_i_eq = 2.0e+15 cm^-3; D_i = 1.0e-05 cm2/s
rough C_V_eq = 1.0e+13 cm^-3; D_V = 5.0e-06 cm2/s
A = 5.000e+24 cm^-4 s^-1
diffusivity at surface = 2.00e-09 cm2/s
diffusivity at background = 2.00e-07 cm2/s
content scale 2 sqrt(A t) = 4.8990e+13 cm^-2
mu = 1.00422 (dimensionless)
uptake per face, exact = 4.9197e+13 cm^-2
uptake per face, direct = 4.9193e+13 cm^-2
uptake, D fixed at surface value = 2.488e+13 cm^-2
u=4.0e+16 cm^-3: exact 1.225, direct 1.224 um
u=3.0e+16 cm^-3: exact 3.325, direct 3.324 um
u=2.0e+16 cm^-3: exact 7.891, direct 7.890 um
u=1.0e+16 cm^-3: exact 25.888, direct 25.886 um
u=6.0e+15 cm^-3: exact 72.071, direct 72.066 um
heat-equation error without advection = 83.8 %
heat-equation error with advection = 0.02 %
mu at u_s/u_b=1e+02: 1.6793
mu at u_s/u_b=1e+04: 2.6408
mu at u_s/u_b=1e+08: 3.9719
reaction model, ideal-limit uptake = 4.9214e+13 cm^-2
ideal mesh shift of uptake, 100 to 200 = -0.043 %
ideal-limit depth at 2e16 cm^-3 = 7.892 um
I storage: uptake +5.14 %, depth at 2e16 +0.40 %
finite gold supply: uptake -5.04 %, depth at 2e16 +1.86 %
vacancies: uptake +7.40 %, depth at 2e16 +13.29 %
all three: uptake +6.78 %, depth at 2e16 +15.59 %
all-three uptake = 5.2550e+13 cm^-2
all-three mesh shift of uptake = -0.031 %
all-three mesh shift of depth = 0.005 %
finite supply: C_i/C_i_eq at 50 um = 0.9503
I storage factor minus 1 at background = 0.0200
half-space excess at midplane = 2.14e-05 %
floor in initially gold-free crystal = 7.021e+14 cm^-3
rough band gap for n_i = 0.70 eV
rough intrinsic carrier density = 1.28e+19 cm^-3
dislocation density for 10 % background rise = 4.63e+03 cm^-2
success
```
